# Fourier fixed-point elasticity for misfitting films: convergence against elastic contrast

## Definitions and conventions

A film and its surroundings fill a rectangular cell repeated along $x$ (in the plane) and $z$ (the film normal). Nothing varies along $y$, and the total strain $\varepsilon_{yy}$ is zero. The total strain is $\varepsilon=\mathrm{sym}\,\nabla u$ with $u$ periodic, so its cell mean $\langle\varepsilon\rangle$ vanishes. This ties the film to the in-plane length of a thick wafer.

Each material is isotropic, and all share one Poisson ratio $\nu$. The stiffness is then $C(x)=c(x)\,C_1$, where $C_1$ is the film stiffness with Lamé constants $\lambda,\mu$, and $c$ is a positive number, equal to 1 in the film. The contrast is $\kappa=c_{\max}/c_{\min}$.

The misfit $m(x)$ is the isotropic strain that a free piece of material would adopt, measured from the wafer. A film that wants to shrink has $m<0$. Stress comes from the elastic part of the strain,

$$\sigma=C:(\varepsilon-m\mathbf 1),\qquad \operatorname{div}\sigma=0 .$$

The trace of $\varepsilon-m\mathbf 1$ contains $-3m$, because the misfit acts along $y$ too.

The scheme replaces the variable stiffness by a uniform reference $C_0=c_0C_1$. From the current strain $\varepsilon_k$ it computes the stress $\sigma_k$, finds the zero-mean compatible strain $\delta_k$ that would balance $\sigma_k$ in the reference medium,

$$\operatorname{div}(C_0:\delta_k+\sigma_k)=0,\qquad \varepsilon_{k+1}=\varepsilon_k+\delta_k, \tag{1}$$

and repeats, starting from $\varepsilon_0=0$. If $\delta_k=0$, then $\operatorname{div}\sigma_k=0$ and the true problem is solved, whatever $c_0$ is. The choice of $c_0$ affects the path, not the answer.

## A flat film by hand

Let the cell hold two flat layers: a film with $c=1$ and volume fraction $f_f$, and a compliant gap with $c=1/\kappa$ and fraction $f_g=1-f_f$. Fields depend on $z$ alone, and the one nonzero strain component is $\varepsilon_{zz}=u_z'(z)$, which can be any function of zero mean. The stress component that must balance is

$$\sigma_{zz}=c\,[\lambda(\varepsilon_{zz}-3m)+2\mu(\varepsilon_{zz}-m)]=c\,[P\varepsilon_{zz}-Bm],$$

with $P=\lambda+2\mu$ and $B=3\lambda+2\mu$.

Equation (1) now says that $c_0P\delta+\sigma_{zz}$ is constant in $z$. Since $\delta$ has zero mean, that constant is $\langle\sigma_{zz}\rangle$, so

$$\delta=-\frac{\sigma_{zz}-\langle\sigma_{zz}\rangle}{c_0P}.$$

Let $\eta=\varepsilon_{zz}-\varepsilon_{zz}^{\rm sol}$ be the error. The solution has uniform $\sigma_{zz}$, which drops out of the difference, and what remains of the stress is $cP\eta$. One step therefore gives

$$\eta\;\to\;\eta-\frac{c\eta-\langle c\eta\rangle}{c_0}. \tag{2}$$

Three kinds of error cover every case.

**Error inside the film, with zero mean there.** Then $c\eta=\eta$ and $\langle c\eta\rangle=0$, so the factor per step is $1-1/c_0$.

**Error inside the gap, with zero mean there.** By the same argument the factor is $1-1/(\kappa c_0)$.

**Error constant in each layer.** Zero mean requires $\eta=f_g$ in the film and $\eta=-f_f$ in the gap, up to a common multiple. The mean of $c\eta$ is $f_ff_g(1-1/\kappa)$. In the film,

$$c\eta-\langle c\eta\rangle=f_g\left[1-f_f+\frac{f_f}{\kappa}\right]=f_g\left[f_g+\frac{f_f}{\kappa}\right],$$

and in the gap

$$c\eta-\langle c\eta\rangle=-f_f\left[\frac1\kappa+f_g-\frac{f_g}{\kappa}\right]=-f_f\left[f_g+\frac{f_f}{\kappa}\right].$$

Both are the original error times the same bracket, so the factor is

$$r=1-\frac{f_g+f_f/\kappa}{c_0}. \tag{3}$$

The first two factors have equal size when $1/c_0-1=1-1/(\kappa c_0)$, that is, $c_0=\tfrac12(1+1/\kappa)$. They are then $\mp(\kappa-1)/(\kappa+1)$.

Take $\kappa=3$ and $f_g=0.6078$. Then $c_0=0.6667$, and the layer-internal errors have factors $\mp0.5$. The third has $r=1-(0.6078+0.3922/3)/0.6667=-0.108$, nearly five times smaller in size.

The misfit decides which factors matter. The starting error is minus the solution, and uniform $\sigma_{zz}=s$ gives $\varepsilon_{zz}^{\rm sol}=(s/c+Bm)/P$. If $m$ is constant in each layer, so is this strain, and (3) alone governs the run. For $\kappa\to\infty$ it tends to $1-2f_g$, here $-0.216$: the iteration does not deteriorate further. The saturation level is poor when either layer is very thin, since $|1-2f_g|\to1$. If $m$ is graded through the film, an error of the first kind appears, and with $c_0$ at the mean its factor $1-1/c_0$ approaches $-1$ as $\kappa$ grows. This slowness belongs to the choice of $c_0$, not to the grading: no error of the second kind is excited here, so a stiffer reference is better. With $c_0=0.8$ and $\kappa=100$ the two active factors are $-0.25$ and $0.235$.

## The general step

For a general cell, let $w$ be the displacement belonging to $\delta$. At wavevector $k\neq0$, $\nabla\to ik$, and with $f=i\hat\sigma k$ equation (1) becomes

$$c_0\left[(\lambda+\mu)\,k\,(k\cdot\hat w)+\mu k^2\hat w\right]=f .$$

The bracket enters with this sign because two derivatives give $i^2=-1$. Taking the dot product with $k$ gives $c_0(\lambda+2\mu)k^2(k\cdot\hat w)=k\cdot f$. Substituting this back,

$$\hat w=\frac{1}{c_0\mu k^2}\left[f-\frac{\lambda+\mu}{\lambda+2\mu}\,\frac{k\,(k\cdot f)}{k^2}\right],\qquad
\hat\delta=\tfrac{i}{2}(k\otimes\hat w+\hat w\otimes k), \tag{4}$$

and $\hat\delta(0)=0$. The algorithm is:

1. Compute $\sigma$ from $\varepsilon$ point by point.
2. Transform $\sigma$, apply (4), and transform back to get $\delta$.
3. Add $\delta$ to $\varepsilon$, and stop when $\delta$ is small enough in the sense discussed below.

## The guaranteed rate

Measure strains by their energy in the reference medium, $\langle a,b\rangle_0=\langle a:C_0:b\rangle$ and $\|a\|^2=\langle a,a\rangle_0$. Multiply (1) by any periodic displacement and integrate by parts. For every compatible zero-mean strain $v$,

$$\langle v,\delta\rangle_0=-\langle v:\sigma\rangle. \tag{5}$$

The solution's stress satisfies $\langle v:\sigma^{\rm sol}\rangle=0$, so $\sigma$ may be replaced by $\sigma-\sigma^{\rm sol}=C:\eta$. Define the linear operator $S$ by $\delta=-S\eta$. Then

$$\langle v,S\eta\rangle_0=\langle v:C:\eta\rangle,\qquad \eta_{k+1}=(1-S)\eta_k .$$

The right-hand side of the first relation is unchanged when $v$ and $\eta$ are exchanged, so $S$ is symmetric in this inner product. Its Rayleigh quotient is a weighted average of $c/c_0$:

$$\frac{\langle\eta,S\eta\rangle_0}{\langle\eta,\eta\rangle_0}=\frac{\langle c\;\eta:C_1:\eta\rangle}{c_0\langle\eta:C_1:\eta\rangle}\in\left[\frac{c_{\min}}{c_0},\frac{c_{\max}}{c_0}\right].$$

For a symmetric operator the norm is the largest size of its Rayleigh quotient. Hence

$$\|\eta_{k+1}\|\le\rho\,\|\eta_k\|,\qquad \rho=\max\left(\left|1-\frac{c_{\min}}{c_0}\right|,\left|1-\frac{c_{\max}}{c_0}\right|\right). \tag{6}$$

Convergence for every misfit is guaranteed if $\rho<1$, that is, $c_0>c_{\max}/2$. As $c_0$ rises, $c_{\max}/c_0-1$ falls and $1-c_{\min}/c_0$ grows, so the smallest $\rho$ lies where they are equal:

$$c_0=\tfrac12(c_{\min}+c_{\max}),\qquad \rho=\frac{\kappa-1}{\kappa+1}. \tag{7}$$

To shrink the error by a factor $t$ it suffices that $\rho^n\le t$. Since $\ln[(\kappa+1)/(\kappa-1)]=2/\kappa+2/(3\kappa^3)+\dots$,

$$n=\frac{\ln(1/t)}{\ln[(\kappa+1)/(\kappa-1)]}\approx\frac{\kappa}{2}\ln\frac1t\qquad(\kappa\gg1). \tag{8}$$

For $t=10^{-6}$ and $\kappa=100$ this is $50\times13.82=691$ steps. In the opposite limit $\kappa\to1$, $\rho\approx(\kappa-1)/2$, and a homogeneous cell is solved in one step.

On a grid with an odd number of points in each direction, the same algebra holds with grid averages in place of integrals. An even grid has an unpaired highest wavevector that needs its own convention.

For unequal Poisson ratios the argument still works if $\alpha C_0\le C\le\beta C_0$ as quadratic forms, with $\rho=\max(|1-\alpha|,|1-\beta|)$. For true voids $c_{\min}=0$ and $\rho=1$, so this theorem then promises no rate.

## Is the bound reached?

Take a displacement that vanishes outside phase $i$, with strain $e$. Wherever $e\neq0$ the stiffness is $c_iC_1$, so $C:e=(c_i/c_0)\,C_0:e$ everywhere, and therefore $Se=(c_i/c_0)e$. These fields are exact eigenvectors. Those in the stiffest and softest phases reach both ends of the interval, so no better guarantee than (7) holds for all misfits.

On a grid of $N$ points there are $2N-2$ displacement unknowns after removing translations, and three strain components must vanish at each of the $N_{\rm other}$ points outside the phase. At least $2N-2-3N_{\rm other}$ such modes remain, when this number is positive. A $9\times9$ grid with 42 film points and $\kappa=20$ guarantees $160-3\times39=43$ stiff modes and $160-3\times42=34$ soft ones. Diagonalizing the elastic problem for displacements, without Fourier transforms, gave 48 and 34. The best factor was 0.905, equal to $19/21$.

Whether a misfit excites these modes follows from (5) with $v=e$. The stress at zero strain is $-cBm\mathbf 1$ in the plane, so the first update has the component

$$\langle e,\delta_0\rangle_0=\langle cBm\,\operatorname{tr}e\rangle=c_iBm_i\langle\operatorname{tr}e\rangle=0$$

if $m=m_i$ is constant in the phase, because $e$ has zero mean. A graded $m$ cannot be pulled out of the average. On the small grid the end modes carried a share of $3\times10^{-14}$ of the first update's norm for uniform film misfit, which is rounding error, and 0.37 for a linear grading. Uniform misfit removes the end modes themselves, but says nothing about modes close to the ends.

## Two practical warnings

A reference that is too soft makes the stiff modes grow. With $c_0=0.45$ and a random misfit on the small grid, the update grew by 1.222 per step, which is $1/0.45-1$.

A small update does not mean an equally small error. From $\delta=-S\eta$ and $S\ge c_{\min}/c_0$,

$$\|\eta_k\|\le\frac{c_0}{c_{\min}}\|\delta_k\|=\frac{\kappa+1}{2}\|\delta_k\|. \tag{9}$$

With random misfit in the soft phase and $\kappa=20$, the ratio reached 10.50, against a limit of 10.5. The stopping tolerance should therefore be tightened in proportion to $\kappa$. The updates themselves obey $\delta_{k+1}=(1-S)\delta_k$, because $S$ commutes with $1-S$. The count (8) thus also bounds the steps needed to shrink the update by $t$ relative to the first one.

## GaN stripes on silicon

A film 1000 nm thick is cut into stripes 3500 nm wide, separated by trenches 1000 nm wide, on a silicon slice of 3100 nm. The film has Young's modulus $Y=350$ GPa, silicon has 170 GPa, and $\nu=0.23$. An expansion mismatch of $2.5\times10^{-6}$ /K over 1000 K of cooling gives $m=-2.5\times10^{-3}$. An uncut film with a free surface carries

$$\sigma_{xx}=-\frac{Y}{1-\nu}\,m=454.5\ \text{GPa}\times2.5\times10^{-3}=1.14\ \text{GPa (tension)}.$$

The vacuum in the trenches and in a layer 1000 nm high above the film is replaced by a fictitious medium of modulus $Y/\kappa$; at $\kappa=100$, halving that height raises the stripe-centre stress by about 2%. All counts in the table use the mean reference (7). Raising $\kappa$ brings the model closer to a free surface, and (8) gives the possible price. The table lists the steps needed to shrink the update by $10^{-6}$. "Flat" is the two-layer cell with $f_g=0.6078$. "Graded" means a misfit rising linearly from 0.5 to 1.5 times its nominal value through the film.

| $\kappa$ | bound | flat, uniform | flat, graded | stripes, uniform | stripes, graded |
|---|---|---|---|---|---|
| 10 | 69 | 8 | 64 | 45 | 64 |
| 100 | 691 | 9 | 641 | 384 | 632 |
| 300 | 2073 | 9 | 1921 | 1102 | 1896 |

The flat uniform film saturates, as (3) requires. The flat graded film follows the linear law, slightly below the bound because the slow mode holds only a share $a$ of the first update. In the film that update is proportional to $m-\langle m\rangle$. A linear ramp of unit mean and unit width has variance $1/12$, while the layer-constant part contributes $f_g$ on the same scale, so $a^2=(1/12)/(1/12+0.6078)$ and $a=0.35$. At $\kappa=100$ this predicts $50\ln(0.35\times10^6)\approx638$ steps. The ramp on the grid includes both end values, which raises the share to $a=0.363$ and gives the 641 counted. With $c_0=0.8$ the same flat graded film needs only 10 steps, and the graded stripes need 329 instead of 632 with $c_0=0.52$: (7) is the best guarantee over all misfits, not the best choice for each one.

The stripes show something the flat film does not: even uniform misfit slows down almost in proportion to $\kappa$, at a little over half the bound for the two larger contrasts. The end modes are not excited, so modes near the ends must carry the slow part. This slowing belongs to the Fourier discretization, whose nonlocal derivative couples distant points across the sharp material boundaries. The same iteration with bilinear finite elements on the same pixels saturates, at 31, 61, 66 and 69 steps for $\kappa=10$, 100, 300 and $10^4$. The stripe counts for uniform misfit therefore describe the Fourier scheme used here, not stripes in general. Graded misfit is different: with the mean reference the finite elements are just as slow, at 633 steps for $\kappa=100$, because errors inside the film again have a factor $1-1/c_0$ close to $-1$. A pixel three times smaller barely helps the Fourier scheme: 373 steps instead of 384 at $\kappa=100$.

The stress $\sigma_{xx}$ at the stripe centre, averaged through the film, is 0.59, 0.31 and 0.27 GPa for $\kappa=10$, 100 and 300. The last change is still 11% of the value at $\kappa=100$. Extrapolating the last two values linearly in $1/\kappa$ suggests about 0.25 GPa for a free surface, as a rough estimate. At fixed $\kappa=100$, a pixel three times smaller changes the stress by about 0.1% and a silicon slice of 6100 nm by about 0.4%. The compliant medium is thus the largest of these three numerical errors, and in this Fourier scheme reducing it is what costs iterations.

The trenches relieve mainly the stress across the stripe; the stress along it falls only through the Poisson effect. Setting $\varepsilon_{yy}=0$ in Hooke's law gives $\sigma_{yy}=-Ym+\nu(\sigma_{xx}+\sigma_{zz})$. The first term alone is 0.875 GPa, and narrowing the stripe does not remove it. Where $\sigma_{xx}+\sigma_{zz}$ is negative, $\sigma_{yy}$ dips somewhat below this value locally. Relieving most of the stress along the stripe needs trenches in the other direction too.

The moduli and the mismatch are rough typical values for GaN on silicon. The assumption that moves the stress most, among those sized here, is a constant expansion mismatch: values from $1.5$ to $3.0\times10^{-6}$ /K put the uncut film between 0.68 and 1.36 GPa. GaN's anisotropy, with rough elastic constants, raises the biaxial modulus to 479 GPa, about 5%. It also raises the upper stiffness limit by 7% for general three-dimensional strains; with $\varepsilon_{yy}=0$, as in this model, the rise is only about 1%. Bowing of a wafer 1 mm thick relieves 0.8% of the stress. Stress built in during growth is left out; compression built in at that stage would offset part of the tension. Cracking is also outside the linear model. The uncut film stores $454.5\times10^9\times(2.5\times10^{-3})^2\times10^{-6}=2.8$ J/m², comparable with a rough cleavage energy of 4 J/m² for two new surfaces. The quantity to compare is the energy released per crack area, and a crack through the film also unloads material on both sides of it: a coarse estimate with a narrow slit in this model gives about 9 J/m², roughly three times the stored value and above the cleavage energy. Cracks can therefore spread at this thickness and stress once a flaw starts them; whether they start depends on the flaws present and on any growth compression. The numerical output gives the remaining contrasts and convergence factors.

## Numbers as computed

```
Small grid 9x9, contrast 20: film points 42
  relative eigenvalues from 0.050000 to 1.000000
  stiff-end modes 48 (at least 43)
  soft-end modes 34 (at least 34)
  best c0 0.5250, factor 0.9048, rho 0.9048
  end-mode share: uniform 2.6e-14, graded 0.366
  worst error ratio per step, random misfit: 0.9047
  error/update, misfit in soft phase: 10.50 (limit 10.5)
  c0 = 0.45: update grows per step by 1.2222
Film E 350 GPa, Si E 170 GPa, Poisson ratio 0.23
Expansion mismatch 2.5e-06 /K, cooling 1000 K
Misfit strain -2.50e-03, biaxial modulus 454.5 GPa
Update tolerance 1e-06, pixel 100 nm
Stripe 3500 nm, trench 1000 nm, film 1000 nm, Si slice 3100 nm
Flat two-layer cell: gap fraction 0.6078, limit factor 0.2157
Flat: kappa, rho, guaranteed steps, uniform steps, factor, graded steps
     3 0.50000    20    7 0.1078    19
    10 0.81818    69    8 0.1765    64
    30 0.93548   208    9 0.2018   192
   100 0.98020   691    9 0.2114   641
   300 0.99336  2073    9 0.2143  1921
Stripes: kappa, uniform steps, last ratio, graded steps, last ratio, centre stress GPa
     3    15 0.45417    19 0.49991 0.8617
    10    45 0.80738    64 0.81814 0.5901
    30   125 0.93076   190 0.93547 0.4055
   100   384 0.97928   632 0.98020 0.3063
   300  1102 0.99301  1896 0.99336 0.2719
Flat film stress: free surface 1.1364 GPa, computed at kappa 300 1.1379 GPa
Neglected effects
  centre stress, kappa 100, pixel/3: 0.3059 GPa
  centre stress, kappa 100, Si slice 6100 nm: 0.3076 GPa
  GaN anisotropic biaxial modulus 478.5 GPa
  GaN stiffness / isotropic: 0.738 to 1.074
  flat stress for mismatch 1.5e-6 to 3.0e-6 /K: 0.68 to 1.36 GPa
  stress relief by bow of a 1 mm wafer: 0.82 %
  stored film energy 2.84 J/m2, rough cleavage energy 4 J/m2
```
